# Why equivalent Hubbard decouplings give different mean-field and RPA instabilities: a program that tests the result

```python
"""
Result under test: equal operator forms of the Hubbard repulsion,
  n_up n_dn = A n^2 - sum_a B_a s_a^2 + C n      (coefficients in units of U),
give different Hartree-only (saddle-point / bubble RPA) instabilities, while
Hartree plus exchange gives (n^2 - |s|^2)/4 for every form.
n: site density; s_a = c^dagger sigma_a c; m = s_z; t = 1 is the hopping.
chi: staggered static response per site of m (or n) to a field term -h m (-h n).
Bubble RPA: chi = chi0 / (1 - 2 B U chi0). Temperatures are in units of t/k_B.
"""
import numpy as np
from numpy.polynomial.hermite_e import hermegauss
from scipy.linalg import expm
from scipy.optimize import brentq

t = 1.0
FORMS = {  # A, (Bx, By, Bz), C
    "charge": (1/2, (0, 0, 0), -1/2),
    "Ising": (0, (0, 0, 1/2), 1/2),
    "Heisenberg": (0, (1/6, 1/6, 1/6), 1/2),
    "mixed": (1/4, (0, 0, 1/4), 0),
    "vector B=U/4": (-1/4, (1/4, 1/4, 1/4), 1),
}
MAIN = ["charge", "Ising", "Heisenberg", "mixed"]
MAGNETIC = ["Ising", "mixed", "Heisenberg"]
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]

# ---------- Fock space of two sites; mode = 2*site + spin ----------
raise_op = np.array([[0, 0], [1, 0]], complex)
parity = np.diag([1, -1]).astype(complex)


def creator(mode):
    result = np.eye(1)
    for k in range(4):
        factor = parity if k < mode else raise_op if k == mode else np.eye(2)
        result = np.kron(result, factor)
    return result


cd = [creator(k) for k in range(4)]
c = [x.conj().T for x in cd]


def bilinear(site, matrix):
    return sum(matrix[a, b] * cd[2*site+a] @ c[2*site+b]
               for a in range(2) for b in range(2))


density = [bilinear(i, np.eye(2)) for i in range(2)]
spin = [[bilinear(i, p) for p in PAULI] for i in range(2)]
double = [cd[2*i] @ c[2*i] @ cd[2*i+1] @ c[2*i+1] for i in range(2)]

for A, B, C in FORMS.values():
    for i in range(2):
        operator = A*density[i] @ density[i] + C*density[i]
        operator = operator - sum(B[a]*spin[i][a] @ spin[i][a] for a in range(3))
        assert np.allclose(operator, double[i], atol=1e-12)

# ---------- Gaussian decouplings of a single time slice ----------
x, w = hermegauss(30)
w = w / np.sqrt(2*np.pi)
a = 0.15
n0, m0 = density[0], spin[0][2]
ising_avg = sum(wi*expm(np.sqrt(2*a)*xi*m0) for xi, wi in zip(x, w))
charge_avg = sum(wi*expm(1j*np.sqrt(2*a)*xi*n0) for xi, wi in zip(x, w))
assert np.allclose(ising_avg, expm(a*m0 @ m0), atol=1e-10)
assert np.allclose(charge_avg, expm(-a*n0 @ n0), atol=1e-10)


def vector_slice_error(step):
    """Slice error of the Heisenberg decoupling; step = delta_tau * U."""
    nodes, weights = hermegauss(6)
    weights = weights / np.sqrt(2*np.pi)
    strength = np.sqrt(2*step/6)
    average = np.zeros((2, 2), complex)  # singly occupied sector, s_a = sigma_a
    for i in range(6):
        for j in range(6):
            for k in range(6):
                field = nodes[i]*PAULI[0] + nodes[j]*PAULI[1] + nodes[k]*PAULI[2]
                average += weights[i]*weights[j]*weights[k]*expm(strength*field)
    target = expm(step/6*sum(p @ p for p in PAULI))
    return np.max(np.abs(average-target))


slice_errors = [vector_slice_error(s) for s in (0.1, 0.05)]
slice_ratio = slice_errors[0]/slice_errors[1]
assert abs(slice_ratio-4) < 0.25  # leading quadratic law plus cubic correction

# ---------- Wick contractions in random Slater determinants ----------
rng = np.random.default_rng(4)
for trial in range(5):
    raw = rng.normal(size=(4, 2)) + 1j*rng.normal(size=(4, 2))
    orbitals = np.linalg.qr(raw)[0]
    state = np.zeros(16, complex)
    state[0] = 1
    for j in range(2):
        state = sum(orbitals[k, j]*cd[k] for k in range(4)) @ state

    def mean(op):
        return np.vdot(state, op @ state)

    rho = np.array([[mean(cd[q] @ c[p]) for q in range(2)] for p in range(2)])
    nav = mean(density[0]).real
    sav = np.array([mean(s).real for s in spin[0]])
    direct_value = mean(double[0]).real
    assert abs(direct_value-(nav**2-sav @ sav)/4) < 1e-12
    hartree_values = {}
    for name, (A, B, C) in FORMS.items():
        hartree = A*nav**2 - np.dot(B, sav**2) + C*nav
        hole = np.eye(2)-rho
        exchange = A*np.trace(hole @ rho)
        exchange -= sum(B[q]*np.trace(PAULI[q] @ hole @ PAULI[q] @ rho)
                        for q in range(3))
        assert abs(hartree+exchange-direct_value) < 1e-12
        hartree_values[name] = hartree

# ---------- exact half-filled dimer ----------
hop = -t*sum(cd[q] @ c[2+q] + cd[2+q] @ c[q] for q in range(2))
number = np.diag(density[0]+density[1]).real
two = np.where(np.abs(number-2) < 1e-9)[0]


def exact_energy(U, h=0.0, probe=None):
    H = hop + U*(double[0]+double[1])
    if probe is not None:
        H = H - h*probe
    return np.linalg.eigvalsh(H[np.ix_(two, two)])[0]


def exact_chi(U, probe, h=1e-3):
    curve = exact_energy(U, h, probe)+exact_energy(U, -h, probe)-2*exact_energy(U)
    return -curve/h**2/2


stag_z = spin[0][2]-spin[1][2]
stag_x = spin[0][0]-spin[1][0]
stag_n = density[0]-density[1]


def chi_formula(U):
    R = np.sqrt(U**2+16*t**2)
    return (R+U)**2/(4*t**2*R)


for U in (0.2, 0.8, 4.0, 8.0):
    value = exact_chi(U, stag_z)
    # truncation of the second difference grows as h^2 chi^3
    assert abs(value/chi_formula(U)-1) < 1e-4
    assert abs(value-exact_chi(U, stag_x)) < 1e-6
dU = 0.01
slope_spin = (exact_chi(dU, stag_z)-exact_chi(-dU, stag_z))/(2*dU)
slope_charge = (exact_chi(dU, stag_n)-exact_chi(-dU, stag_n))/(2*dU)


# ---------- Hartree-only dimer, solved by iteration ----------
def dimer_state(field):
    """Moment on site 1 and kinetic energy for a staggered field."""
    moment, kinetic = 0.0, 0.0
    for sign in (1, -1):
        u = np.linalg.eigh([[-sign*field, -t], [-t, sign*field]])[1][:, 0]
        moment += sign*u[0]**2
        kinetic -= 2*t*u[0]*u[1]
    return moment, kinetic


def iterate(coupling, external=0.0, start=0.5):
    m = start
    for _ in range(3000):
        new = dimer_state(external+coupling*m)[0]
        if abs(new-m) < 1e-13:
            break
        m = new
    return new


chi0 = dimer_state(1e-4)[0]/1e-4
assert abs(chi0-1/t) < 1e-6
assert abs(slope_spin-chi0**2/2) < 1e-4
assert abs(slope_charge+chi0**2/2) < 1e-4

rpa = {}
for U in (0.2, 0.8):
    for name in MAIN:
        coupling = 2*FORMS[name][1][2]*U
        rpa[name, U] = chi0/(1-coupling*chi0)
        response = iterate(coupling, external=1e-4, start=0.0)/1e-4
        assert abs(response/rpa[name, U]-1) < 1e-4
assert abs(rpa["mixed", 0.2]-chi_formula(0.2)) < min(
    abs(rpa[k, 0.2]-chi_formula(0.2)) for k in MAIN if k != "mixed")
assert (abs(rpa["Heisenberg", 0.8]-chi_formula(0.8))
        < abs(rpa["mixed", 0.8]-chi_formula(0.8)))

thresholds = {}
for name in MAGNETIC:
    b = FORMS[name][1][2]
    thresholds[name] = 1/(2*b*chi0)
    assert abs(iterate(2*b*0.95*thresholds[name])) < 1e-6
    assert iterate(2*b*1.05*thresholds[name]) > 0.1
assert abs(iterate(0.0)) < 1e-10  # charge form has no magnetic internal field

U_big = 4.0
moments, energies = {}, {}
for name in MAIN:
    A, B, C = FORMS[name]
    coupling = 2*B[2]*U_big
    m = iterate(coupling)
    kinetic = dimer_state(coupling*m)[1]
    moments[name] = abs(m)
    energies[name] = kinetic+2*U_big*(A-B[2]*m**2+C)
    expected = np.sqrt(1-(t/coupling)**2) if coupling > t else 0.0
    assert abs(abs(m)-expected) < 1e-8
E_exact = exact_energy(U_big)
assert abs(E_exact-(U_big-np.sqrt(U_big**2+16*t**2))/2) < 1e-10
assert energies["mixed"] > E_exact > energies["charge"]


# ---------- half-filled square lattice ----------
def lattice_chi0(T, L=400):
    k = 2*np.pi*np.arange(L)/L
    e = -2*t*(np.cos(k)[:, None]+np.cos(k)[None, :])
    small = np.abs(e) < 1e-9
    safe = np.where(small, 1.0, e)
    return np.mean(np.where(small, 1/(2*T), np.tanh(safe/(2*T))/safe))


L_small = 8
ring = np.roll(np.eye(L_small), 1, axis=0)
ring = ring+ring.T
H_lattice = -t*(np.kron(ring, np.eye(L_small))+np.kron(np.eye(L_small), ring))
stagger = np.array([(-1)**(i+j) for i in range(L_small) for j in range(L_small)])


def lattice_moment(field, T):
    total = 0.0
    for sign in (1, -1):
        e, v = np.linalg.eigh(H_lattice-sign*field*np.diag(stagger))
        occupation = (v**2) @ (0.5*(1-np.tanh(e/(2*T))))
        total += sign*np.mean(stagger*occupation)
    return total


T_test = 0.5
chi_small = lattice_chi0(T_test, L_small)
assert abs(lattice_moment(1e-3, T_test)/1e-3/chi_small-1) < 1e-4
for factor in (0.9, 1.1):
    m = 0.5
    for _ in range(150):
        m = lattice_moment(factor/chi_small*m, T_test)
    assert (m < 1e-4) if factor < 1 else (m > 0.05)

T_fixed, U_fixed = 0.2, 2.0
chi_lattice = lattice_chi0(T_fixed)
critical_U = {k: 1/(2*FORMS[k][1][2]*chi_lattice) for k in MAGNETIC}
ordering_T = {}
for name in MAGNETIC:
    coupling = 2*FORMS[name][1][2]*U_fixed
    ordering_T[name] = brentq(lambda T: coupling*lattice_chi0(T)-1, 0.02, 3.0)
    T = ordering_T[name]
    assert abs(lattice_chi0(T, 600)/lattice_chi0(T)-1) < 1e-4

# ---------- numbers for the text ----------
print(f"Vector decoupling slice error, dtau*U=0.10: {slice_errors[0]:.3e}")
print(f"Vector decoupling slice error, dtau*U=0.05: {slice_errors[1]:.3e}")
print(f"Ratio of these slice errors: {slice_ratio:.3f}")
print(f"Sample determinant: <n>={nav:.4f}, |<s>|={np.linalg.norm(sav):.4f}")
print("Sample determinant: <s_x>,<s_y>,<s_z> =", *[f"{v:.4f}" for v in sav])
print(f"True <n_up n_dn> = Hartree+exchange, all forms: {direct_value:.4f}")
for name, value in hartree_values.items():
    print(f"Hartree-only <n_up n_dn>, {name}: {value:.4f}")
print(f"Dimer chi0: {chi0:.4f} 1/t")
print(f"Exact dimer spin slope dchi/dU at U=0: {slope_spin:.4f} 1/t^2")
print(f"Exact dimer charge slope dchi/dU at U=0: {slope_charge:.4f} 1/t^2")
for name in MAGNETIC:
    print(f"Dimer threshold U, {name}: {thresholds[name]:.4f} t")
for U in (0.2, 0.8):
    print(f"Dimer chi at U={U} t, exact: {chi_formula(U):.4f} 1/t")
    for name in MAIN:
        print(f"Dimer chi at U={U} t, {name} RPA: {rpa[name, U]:.4f} 1/t")
print(f"Exact dimer chi at U={U_big} t: {chi_formula(U_big):.4f} 1/t")
print(f"Exact dimer energy at U={U_big} t: {E_exact:.4f} t")
for name in MAIN:
    print(f"Dimer U={U_big} t, {name}: |m|={moments[name]:.4f}, "
          f"E={energies[name]:.4f} t")
print(f"Square lattice chi0 at T={T_fixed} t/k_B: {chi_lattice:.4f} 1/t")
for name in MAGNETIC:
    print(f"Square lattice critical U, {name}: {critical_U[name]:.4f} t")
for name in MAGNETIC:
    print(f"Mean-field ordering T at U={U_fixed} t, {name}: "
          f"{ordering_T[name]:.4f} t/k_B")
print("finished without a failed check")
```

Output:

```
Vector decoupling slice error, dtau*U=0.10: 5.712e-04
Vector decoupling slice error, dtau*U=0.05: 1.408e-04
Ratio of these slice errors: 4.056
Sample determinant: <n>=0.9871, |<s>|=0.9632
Sample determinant: <s_x>,<s_y>,<s_z> = 0.6116 -0.6988 0.2556
True <n_up n_dn> = Hartree+exchange, all forms: 0.0117
Hartree-only <n_up n_dn>, charge: -0.0064
Hartree-only <n_up n_dn>, Ising: 0.4609
Hartree-only <n_up n_dn>, Heisenberg: 0.3389
Hartree-only <n_up n_dn>, mixed: 0.2272
Hartree-only <n_up n_dn>, vector B=U/4: 0.5116
Dimer chi0: 1.0000 1/t
Exact dimer spin slope dchi/dU at U=0: 0.5000 1/t^2
Exact dimer charge slope dchi/dU at U=0: -0.5000 1/t^2
Dimer threshold U, Ising: 1.0000 t
Dimer threshold U, mixed: 2.0000 t
Dimer threshold U, Heisenberg: 3.0000 t
Dimer chi at U=0.2 t, exact: 1.1037 1/t
Dimer chi at U=0.2 t, charge RPA: 1.0000 1/t
Dimer chi at U=0.2 t, Ising RPA: 1.2500 1/t
Dimer chi at U=0.2 t, Heisenberg RPA: 1.0714 1/t
Dimer chi at U=0.2 t, mixed RPA: 1.1111 1/t
Dimer chi at U=0.8 t, exact: 1.4590 1/t
Dimer chi at U=0.8 t, charge RPA: 1.0000 1/t
Dimer chi at U=0.8 t, Ising RPA: 5.0000 1/t
Dimer chi at U=0.8 t, Heisenberg RPA: 1.3636 1/t
Dimer chi at U=0.8 t, mixed RPA: 1.6667 1/t
Exact dimer chi at U=4.0 t: 4.1213 1/t
Exact dimer energy at U=4.0 t: -0.8284 t
Dimer U=4.0 t, charge: |m|=0.0000, E=-2.0000 t
Dimer U=4.0 t, Ising: |m|=0.9682, E=-0.2500 t
Dimer U=4.0 t, Heisenberg: |m|=0.6614, E=1.9167 t
Dimer U=4.0 t, mixed: |m|=0.8660, E=-0.5000 t
Square lattice chi0 at T=0.2 t/k_B: 1.0126 1/t
Square lattice critical U, Ising: 0.9876 t
Square lattice critical U, mixed: 1.9752 t
Square lattice critical U, Heisenberg: 2.9628 t
Mean-field ordering T at U=2.0 t, Ising: 0.7398 t/k_B
Mean-field ordering T at U=2.0 t, mixed: 0.2056 t/k_B
Mean-field ordering T at U=2.0 t, Heisenberg: 0.0763 t/k_B
finished without a failed check
```
